# Thermionic emission from a two-dimensional electron gas into an edge contact, part 2

A two-dimensional electron gas fills the half-plane \(x>0\) and meets a metal along the line \(x=0\), behind a barrier. How large is the thermionic current, and when does its formula hold? The gas has one parabolic subband of mass \(m\), spin degeneracy 2 and sheet density \(n_s\). Energies \(E\) are measured from the metal's Fermi level, and the subband bottom at the barrier top lies at \(\Phi\gg kT\). Here \(k\) is Boltzmann's constant, \(T\) the temperature and \(q\) the magnitude of the electron charge. Currents \(J\) are per width of edge.

The first derivation counts states. The wave number \(k_y\) along the edge is conserved, and an electron passes with probability 1 if \(E>\Phi+e_y\) and 0 otherwise, where \(e_y=\hbar^2k_y^2/2m\). With \(f(E)=1/(1+e^{E/kT})\),

\[
J=\frac{2q}{(2\pi)^2\hbar}\int_{-\infty}^{\infty}dk_y\int_{\Phi+e_y}^{\infty}f(E)\,dE .
\]

For \(\Phi\gg kT\) this becomes the thermionic law

\[
\boxed{J_s=\frac{2q\sqrt{2\pi m}}{h^2}\,(kT)^{3/2}\,e^{-\Phi/kT}}
\]

in which \(k_y\) enters through the Gaussian weight \(e^{-e_y/kT}\). The second derivation multiplies the electron density at the barrier top by the thermal speed toward the metal and gives the same \(J_s\).

Under a reverse bias of several \(kT/q\) the flow out of the gas vanishes. The flow out of the metal, \(J_s\), remains and is called the saturation current.

The example is a side-wall contact to an AlGaN/GaN heterostructure with \(m=0.2\,m_e\) (\(m_e\) is the free-electron mass) and \(\Phi=0.8\) eV. Then \(J_s\) is \(7.6\times10^{-12}\) mA/mm at 300 K and \(3.9\times10^{-6}\) mA/mm at 500 K.

Further subbands add currents with their own barriers. In a thick slab of thickness \(L\) their sum becomes Richardson's law for a three-dimensional contact,

\[
\frac{J}{L}=\frac{4\pi qm}{h^3}(kT)^2e^{-\Phi/kT},
\]

with \(\Phi\) there measured to the bottom of the bulk band.

### What each derivation assumes

Both derivations need an equilibrium supply of electrons, a fixed \(\Phi\), and no return of electrons that have crossed. They differ in the rest.

The first follows a state from the interior to the metal. As written, it requires that \(k_y\) be conserved on the way. In return it needs no local density at the barrier top, it keeps Fermi statistics without extra work, and it can accept any transmission probability in place of the step from 0 to 1.

The second looks at the top alone. Electrons may scatter before they arrive there, provided that the scattering leaves them in equilibrium. Its price is the idea of a local band edge with a classical distribution of momenta above it. That idea requires a potential that varies slowly over the wavelength of a thermal electron. Where the barrier is sharper, electrons above the top are partly reflected and others tunnel below it, and the second derivation has no place for either.

The supply of electrons up to the top can be judged by comparing the mean free path with the distance over which the barrier falls by \(kT\). For a rough mobility \(\mu=1500\ \mathrm{cm^2/Vs}\), the scattering time \(\mu m/q\) times the mean thermal speed \(\sqrt{\pi kT/2m}\) is 32 nm at 300 K. In the mean fields considered below, a straight barrier falls by \(kT\) within 0.3 to 2.6 nm. By this estimate collisions do not limit the emission.

A band that is not quite parabolic changes the thermionic current little. Let the kinetic energy \(\varepsilon\) along the edge obey \(\varepsilon(1+\alpha\varepsilon)=e_y\), so that to first order \(\varepsilon=e_y-\alpha e_y^2\). The Gaussian weight gains the factor \(1+\alpha e_y^2/kT\). The average of \(e_y^2\) over that weight is \(\tfrac34(kT)^2\), and the current rises by the fraction \(\tfrac34\alpha kT\). For a rough \(\alpha=0.3\) per eV this is 0.6 % at 300 K. Tunnelling, treated below, is more sensitive, because it samples states far below the band edge. There the same \(\alpha\) weakens the decay of the wave, and at \(10^{13}\ \mathrm{cm^{-2}}\) and 300 K it raises a WKB estimate of the current by a factor of about 2.

### How visible is the exponent?

Suppose that the current obeys the law and that someone plots \(\ln(J_s/T^2)\) against \(\beta=1/kT\), as for a three-dimensional contact. Since \(J_s/T^2\propto\beta^{1/2}e^{-\beta\Phi}\), the slope is

\[
\frac{d}{d\beta}\ln\frac{J_s}{T^2}=\frac{1}{2\beta}-\Phi=-\left(\Phi-\frac{kT}{2}\right).
\]

The barrier read from the plot is too low by \(kT/2\). A straight-line fit between 300 and 500 K to the computed current gives 0.7835 eV instead of 0.8000 eV. Between these temperatures \(kT/2\) changes by only 0.009 eV, so the slope changes by about 1 % and the plot looks almost straight. A straight plot is therefore weak evidence for either power. A barrier that itself varies linearly, \(\Phi=\Phi_0-bT\), multiplies the current by the constant \(e^{b/k}\). It leaves the power of \(T\) as it is, but a plot of \(\ln(J_s/T^{3/2})\) then returns \(\Phi_0\), and the plot with \(T^2\) returns \(\Phi_0\) less about \(kT/2\).

### The field at the edge

Whether the barrier acts as a step for transmission depends on its thickness, and so on the field. Let the gas lie in a uniform dielectric of permittivity \(\epsilon\), with a fixed positive sheet charge \(\sigma=qn_s\) that the electrons neutralize far from the edge. Next to the metal, which fills the half-space \(x<0\), a strip \(0<x<W\) is emptied of electrons. Beyond \(W\) the gas conducts, and the field along the sheet is zero.

Let \(z\) be the height above the sheet and \(\zeta=x+iz\). In the region \(x>0,\ z>0\) there is no charge, so \(E_x-iE_z\) is an analytic function of \(\zeta\). The function

\[
E_x-iE_z=-\frac{\sigma}{\pi\epsilon}\left[\operatorname{arcosh}\frac{W}{\zeta}+\frac{i\pi}{2}\right]
\]

meets every condition of the problem:

- Just above the strip, \(\operatorname{arcosh}(W/x)\) is real. Hence \(E_z=\sigma/2\epsilon\), as the bare charge requires.
- Just above the sheet for \(x>W\), \(\operatorname{arcosh}(W/\zeta)\to-i\arccos(W/x)\). Hence \(E_x=0\) and \(E_z=(\sigma/\pi\epsilon)\arcsin(W/x)\). The net charge \(2\epsilon E_z\) falls from \(\sigma\) at \(W\), where the electron density starts from zero, to zero far away.
- On the metal, \(\zeta=iz\) and \(\operatorname{arcosh}(-iW/z)=\operatorname{arsinh}(W/z)-i\pi/2\). Hence \(E_z=0\), and the field is normal to the surface.
- At infinity \(\operatorname{arcosh}(W/\zeta)\to-i\pi/2\), and the field vanishes.

In the strip the field points to the metal and has the magnitude \((\sigma/\pi\epsilon)\operatorname{arcosh}(W/x)\). The voltage across it follows with \(x=W/\cosh t\) and an integration by parts:

\[
\int_0^W\operatorname{arcosh}\frac{W}{x}\,dx
=W\int_0^\infty\frac{t\sinh t}{\cosh^2t}\,dt
=W\int_0^\infty\frac{dt}{\cosh t}=\frac{\pi W}{2}.
\]

The voltage is \(\sigma W/2\epsilon\), and the mean field is

\[
F=\frac{qn_s}{2\epsilon}.
\]

A larger reverse bias widens the strip and leaves the mean field unchanged. For a relative permittivity of 9 and \(n_s=10^{13}\ \mathrm{cm^{-2}}\), \(F\) is 1.0 MV/cm.

### Image force, tunnelling and reflection

As a first simplification, replace the field by its mean. This understates the field close to the metal, and the size of the error is given after the table. An electron at distance \(x\) from the metal is also attracted by its image, and its potential energy is

\[
U(x)=\Phi-qFx-\frac{q^2}{16\pi\epsilon x}.
\]

The maximum lies where \(qF=q^2/16\pi\epsilon x^2\). There the two subtracted terms are equal, and together they lower the top by

\[
\Delta\Phi=2qF\sqrt{\frac{q}{16\pi\epsilon F}}=\sqrt{\frac{q^3F}{4\pi\epsilon}} .
\]

Tunnelling adds electrons that pass below the top. Without the image term, an electron at an energy \(u\) below \(\Phi\) meets a triangle of length \(u/qF\). The WKB transmission is \(e^{-2S}\) with

\[
2S=\frac{2}{\hbar}\int_0^{u/qF}\!\!\sqrt{2m(u-qFx)}\,dx
=\frac{4\sqrt{2m}\,u^{3/2}}{3\hbar qF}.
\]

Going down by \(u\) multiplies the supply by \(e^{u/kT}\). The exponent \(u/kT-2S\) is largest at \(u=(\hbar qF)^2/8m(kT)^2\), where it equals \((\hbar qF)^2/24m(kT)^3\). As long as this \(u\) stays below \(\Phi\), the gain from tunnelling thus rises steeply with the field and falls steeply with temperature.

For numbers, the transmission \(\mathcal T\) is inserted into the first derivation. With \(E_x=E-e_y\), the flow out of the metal is

\[
J=\frac{2q}{h}\int dE_x\,\mathcal T(E_x)\int\frac{dk_y}{2\pi}\,f(E_x+e_y).
\]

The reverse bias is such that the subband bottom in the gas lies 0.8 eV below the metal's Fermi level. \(\mathcal T\) is found in two ways: from WKB with the image term, taking \(\mathcal T=1\) above the top, and from a numerical solution of the wave equation. The second way needs a model of the metal, here a crude one with a band 5 eV deep and the mass of the gas. The table shows trends in the mean field. It does not give the size of the current in the true field.

| \(n_s\) (cm⁻²) | \(\Delta\Phi\) (eV) | \(J/J_s\), WKB, 300 K | wave, 300 K | wave, 500 K |
|---|---|---|---|---|
| \(10^{12}\) | 0.040 | 7 | 1.4 | 0.8 |
| \(3\times10^{12}\) | 0.070 | 51 | 12 | 2.2 |
| \(10^{13}\) | 0.127 | \(4\times10^5\) | \(3\times10^5\) | 93 |

In the mean field, the thermionic law at \(10^{13}\ \mathrm{cm^{-2}}\) fails by five orders of magnitude at 300 K. The lowering of the top alone would account for a factor of 135, and tunnelling supplies the rest. The current becomes \(3.2\times10^5\times7.6\times10^{-12}\approx2\times10^{-6}\) mA/mm. At 500 K it is \(93\times3.9\times10^{-6}\approx4\times10^{-4}\) mA/mm. It rises by roughly two orders of magnitude over this range, where the thermionic law predicts a factor of \(5\times10^5\).

At \(10^{12}\ \mathrm{cm^{-2}}\) the ratio in the mean field is close to 1, but this does not confirm the law. At 500 K the wave equation gives less than \(J_s\). Electrons above \(\Phi\) would by themselves carry \(J_s\) if all were transmitted, and tunnelling can only add to that. A ratio below 1 therefore shows that electrons above the barrier are reflected in this model. The near agreement is a cancellation between reflection on one side and tunnelling and image force on the other. It shifts with temperature, from 1.4 to 0.8, so the current does not follow \(T^{3/2}e^{-\Phi/kT}\) with the original \(\Phi\). The size of the reflection depends on the model of the metal. At 500 K the electrons above \(\Phi\) carry 0.41 \(J_s\) here. If the metal has the free-electron mass instead, they carry 0.65 \(J_s\), and the total ratios at this density become 2.6 at 300 K and 1.4 at 500 K.

The mean field is a poor substitute near the metal, where the tunnelling takes place. At \(x=0.05\,W\) the true potential has already fallen three times as far as the straight line. With the field of the previous section in place of its mean, and the same bias, the wave equation gives the following ratios.

| \(n_s\) (cm⁻²) | \(J/J_s\), true field, 300 K | true field, 500 K |
|---|---|---|
| \(10^{12}\) | 20 | 3 |
| \(3\times10^{12}\) | \(10^4\) | 50 |
| \(10^{13}\) | \(10^{10}\) | \(7\times10^4\) |

The near agreement at \(10^{12}\ \mathrm{cm^{-2}}\) is gone, and at \(10^{13}\ \mathrm{cm^{-2}}\) the current at 300 K is about 0.1 mA/mm. Making the metal's band 10 eV deep instead of 5 eV lowers the ratios at these two densities by about a quarter, and giving the metal the free-electron mass roughly doubles them. The bias matters more. If the subband bottom in the gas lies 5 eV below the metal's Fermi level instead of 0.8 eV, the current at \(10^{13}\ \mathrm{cm^{-2}}\) and 300 K is about forty times larger, because a wider strip has a stronger field near the metal although its mean field is the same. At 0.4 nm from the metal the field is then 3.6 MV/cm instead of 2.8 MV/cm. It exceeds the rough breakdown field of GaN, 3.3 MV/cm, though only within about 0.7 nm of the metal.

### The real contact

For an AlGaN/GaN heterostructure a mass of 0.2 \(m_e\), a density near \(10^{13}\ \mathrm{cm^{-2}}\) and a mobility of 1500 cm²/Vs are typical rough values. A density of \(10^{12}\ \mathrm{cm^{-2}}\) is well below typical and serves here to show the trend. The barrier of 0.8 eV is a plausible choice that depends on the metal and on the treatment of the side wall. At the typical density the assumption that breaks first is the absence of tunnelling. Together with the image force it moves the estimate at 300 K from about \(10^{-11}\) mA/mm to about \(10^{-6}\) mA/mm in the mean field, and to about \(10^{-1}\) mA/mm in the true field of the model at the bias used above. Even this is not a prediction of leakage. The model lets the electrons move exactly in the plane of the fixed charge, where the field near the metal is strongest. In a heterostructure they lie a few nanometres from the charged interface, and for electrons 2 nm away from the plane the same field gives only about \(10^{-3}\) mA/mm. In the true field at this density the top of the barrier also lies just 0.4 nm from the metal (0.6 nm in the mean field), about an atomic spacing, where the classical image force is not reliable. Finally, the layers around the gas are not a uniform dielectric, and defects at an etched wall are left out. For such a contact \(J_s\) is the ideal thermionic part of the current, and a barrier extracted by attributing the whole reverse current to it would come out too low.

The computed values behind these figures are listed in the numerical output, except those for the true field, for the share of the current above \(\Phi\), for a metal of free-electron mass and for tunnelling in a nonparabolic band.

## Calculated quantities

```
mass: 0.20 m_e; barrier: 0.80 eV
relative permittivity: 9.0
2DEG density: 1.0e+13 cm^-2
2DEG Fermi level above subband, 300 K: 0.1194 eV
kT at 300 K: 0.02585 eV; barrier/kT: 30.945
J_s/(T^1.5 Boltzmann): 0.04006 A/(m K^1.5)
J_s without Boltzmann, 300 K: 208.15 mA/mm
Boltzmann factor, 300 K: 3.6357e-14
J_s at 300 K: 7.5679e-12 mA/mm
J_s at 400 K: 2.6683e-08 mA/mm
J_s at 500 K: 3.8682e-06 mA/mm
momentum integral, 300 K: 7.5679e-12 mA/mm
flow from metal states, 300 K: 7.5679e-12 mA/mm
transverse-mode sum, 300 K: 7.5679e-12 mA/mm
fitted power of T, 300-500 K: 1.50000
slab subband sum / 3D law, 10 um: 0.99952
barrier from ln(J/T^1.5) plot: 0.8000 eV
barrier from ln(J/T^2) plot: 0.7835 eV
Fermi/Boltzmann current at barrier 2 kT: 0.9554
degeneracy correction here: -1.3e-14
second subband 0.1 eV up, 300 K: +2.1 %
second subband 0.1 eV up, 500 K: +9.8 %
nonparabolicity 0.3 /eV, 300 K: +0.58 %
factor for barrier lower by 0.1 eV: 47.9
mobility: 1500 cm2/Vs
mean free path, 300 K: 32.2 nm
Reverse bias, channel bottom 0.8 eV below metal Fermi level
n_s = 1e+12 cm^-2: mean field 0.101 MV/cm
  depleted width 159.2 nm; kT length 2.57 nm
  image lowering 0.0401 eV, factor 4.72
  J/J_s, WKB: triangle 2.56, with image 7.2
  J/J_s, wave equation: 300 K 1.41, 500 K 0.817
n_s = 3e+12 cm^-2: mean field 0.302 MV/cm
  depleted width 53.1 nm; kT length 0.86 nm
  image lowering 0.0695 eV, factor 14.69
  J/J_s, WKB: triangle 12.7, with image 51.2
  J/J_s, wave equation: 300 K 12, 500 K 2.18
n_s = 1e+13 cm^-2: mean field 1.005 MV/cm
  depleted width 15.9 nm; kT length 0.26 nm
  image lowering 0.1268 eV, factor 135.06
  J/J_s, WKB: triangle 1.33e+05, with image 3.53e+05
  J/J_s, wave equation: 300 K 3.16e+05, 500 K 93.2
```
